# Why Antiparallel Junctions Totally Reflect Majority Electrons with Large Transverse Wavevector: verification in Python

```python
# Result under test: in an antiparallel free-electron tunnel junction, a majority
# electron whose in-plane wavevector kpar exceeds the minority Fermi wavevector
# is totally reflected for every barrier thickness, because the collector has
# no outgoing state for it. The barrier itself is not the cause.
# Units: nm, eV, time in hbar/eV. C = hbar^2/(2 m_e) in eV nm^2.
# E_MAJ, E_MIN: Fermi level above the majority and minority band bottoms.
# PHI: barrier height above the Fermi level; MB: barrier mass / electrode mass.
# q: decay constant of the wave in the collector; d: barrier thickness.
import numpy as np
from scipy import constants as sc
from scipy.linalg import solve_banded
from scipy.sparse import diags, identity
from scipy.sparse.linalg import splu

C = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18
E_MAJ, E_MIN, PHI, MB, D = 4.5, 0.7, 2.0, 0.4, 1.0
SPLIT = E_MAJ - E_MIN
K_MAJ, K_MIN = np.sqrt(E_MAJ / C), np.sqrt(E_MIN / C)
K_BAR, K_OPEN = 6.0, 2.0
Q = np.sqrt(K_BAR**2 - K_MIN**2)


def transmission(kpar, d, e_in, e_out, phi=PHI):
    """Closed form for a rectangular barrier; zero if no outgoing state."""
    k1 = np.sqrt(np.maximum(e_in / C - kpar**2, 0))
    k3 = np.sqrt(np.maximum(e_out / C - kpar**2, 0))
    kappa = np.sqrt(kpar**2 + MB * phi / C)
    w = kappa / MB
    den = (w * (k1 + k3) * np.cosh(kappa * d))**2
    den = den + ((w**2 - k1 * k3) * np.sinh(kappa * d))**2
    return 4 * k1 * k3 * w**2 / den


def collector_density(kpar, d):
    """Density at the collector face for unit incident amplitude, barred case."""
    k1 = np.sqrt(K_MAJ**2 - kpar**2)
    q = np.sqrt(kpar**2 - K_MIN**2)
    kappa = np.sqrt(kpar**2 + MB * PHI / C)
    w, th = kappa / MB, np.tanh(kappa * d)
    lam = w * (q + w * th) / (w + q * th)
    fall = np.cosh(kappa * d) + q / w * np.sinh(kappa * d)
    return 4 * k1**2 / (k1**2 + lam**2) / fall**2


def spin_junction(kpar, d, tilt=0.0, gamma=0.0):
    """Two-spin matching; tilt is the angle away from antiparallel (rad),
    gamma the level width in the collector. Returns flux in, reflection."""
    k_in = np.sqrt(np.array([E_MAJ, E_MIN]) / C - kpar**2 + 0j)
    e_out = np.array([E_MIN, E_MAJ]) + 0.5j * gamma
    k_out = np.sqrt(e_out / C - kpar**2 + 0j)
    c, s = np.cos(tilt / 2), np.sin(tilt / 2)
    rot = np.array([[c, -s], [s, c]])
    slope = rot @ np.diag(1j * k_out) @ rot.T
    kappa = np.sqrt(kpar**2 + MB * PHI / C)
    w, ch, sh = kappa / MB, np.cosh(kappa * d), np.sinh(kappa * d)
    one = np.eye(2)
    val = ch * one - slope * sh / w
    der = -w * sh * one + slope * ch
    inc = np.array([1.0, 0.0])
    ik = 1j * np.diag(k_in)
    amp = np.linalg.solve(der + ik @ val, 2 * ik @ inc)
    flux = np.imag(np.conj(amp) @ slope @ amp) / k_in[0].real
    return flux, abs((val @ amp - inc)[0])**2


def chain(kpar, layers, h):
    """Grid Hamiltonian from layers (thickness, band bottom, relative mass)."""
    n = [int(round(layer[0] / h)) for layer in layers]
    bottom = np.repeat(np.array([layer[1] for layer in layers], complex), n)
    mass = np.repeat(np.array([layer[2] for layer in layers], float), n)
    pot = bottom + C * kpar**2 / mass
    hop = C / h**2 * 2 / (mass[:-1] + mass[1:])
    edge = C / h**2
    onsite = pot + np.r_[edge, hop] + np.r_[hop, edge]
    return onsite, hop, pot


def scatter(kpar, layers, energy=E_MAJ, h=0.005):
    """Lattice scattering with outgoing leads: reflection, flux, wave."""
    onsite, hop, pot = chain(kpar, layers, h)
    edge = C / h**2
    x = 1 - (energy - pot[[0, -1]]) / (2 * edge)
    phase = x + 1j * np.sqrt(1 - x**2 + 0j)
    band = np.zeros((3, len(pot)), complex)
    band[0, 1:], band[2, :-1] = hop, hop
    band[1] = energy - onsite
    band[1, 0] += edge * phase[0]
    band[1, -1] += edge * phase[1]
    rhs = np.zeros(len(pot), complex)
    rhs[0] = edge * (phase[0] - 1 / phase[0])
    psi = solve_banded((1, 1), band, rhs)
    flux = np.imag(np.conj(psi[-2]) * psi[-1]) / phase[0].imag
    return abs(psi[0] - 1)**2, flux, psi


def barrier(d, phi=PHI):
    return (d, E_MAJ + phi, MB)


def packet(kpar, barriers, collector_bottom):
    """Send a wave packet at the junction; return probability beyond it."""
    h, dt, width, start, left = 0.0125, 0.05, 3.0, -15.0, 45.0
    layers = [(left, 0.0, 1.0)] + barriers + [(20.0, collector_bottom, 1.0)]
    onsite, hop, _ = chain(kpar, layers, h)
    ham = diags([-hop, onsite.real, -hop], [-1, 0, 1], format="csc")
    step = splu((identity(len(onsite)) + 0.5j * dt * ham).tocsc(),
                permc_spec="NATURAL")
    z = (np.arange(len(onsite)) + 0.5) * h - left
    kz = np.sqrt(K_MAJ**2 - kpar**2)
    psi = np.exp(-(z - start)**2 / (4 * width**2) + 1j * kz * z)
    psi /= np.linalg.norm(psi)
    for _ in range(900):
        psi = 2 * step.solve(psi) - psi
    thick = sum(b[0] for b in barriers)
    return np.sum(abs(psi[z > thick])**2)


def packet_expected(kpar, d, collector_bottom, width=3.0):
    """Closed-form transmission averaged over the packet's wavevectors."""
    k0 = np.sqrt(K_MAJ**2 - kpar**2)
    k = k0 + np.linspace(-6, 6, 1201) / (2 * width)
    weight = np.exp(-2 * width**2 * (k - k0)**2)
    energy = C * (k**2 + kpar**2)
    t = transmission(kpar, d, energy, energy - collector_bottom,
                     E_MAJ + PHI - energy)
    return np.sum(weight * t) / np.sum(weight)


def areal(func, k_lo, k_hi, n=200):
    """Integral of func(kpar) d^2k/(2 pi)^2 over a ring, in 1/nm^2."""
    x, wt = np.polynomial.legendre.leggauss(n)
    s, wt = (x + 1) / 2, wt / 2
    span = k_hi**2 - k_lo**2
    k = np.sqrt(k_lo**2 + span * np.sin(np.pi * s / 2)**2)
    jac = span * np.pi / 2 * np.sin(np.pi * s)
    return np.sum(wt * jac * func(k)) / (4 * np.pi)


def each(func):
    return lambda ks: np.array([func(k) for k in ks])


# Wave packets: no evanescent boundary condition is assumed here.
p_none = packet(K_BAR, [], SPLIT)
p_thin = packet(K_BAR, [barrier(0.1)], SPLIT)
p_uneven = packet(K_BAR, [barrier(0.05, 3.0), barrier(0.05, 1.0)], SPLIT)
p_par = packet(K_BAR, [barrier(0.1)], 0.0)
p_open = packet(K_OPEN, [barrier(0.1)], SPLIT)
x_par = packet_expected(K_BAR, 0.1, 0.0)
x_open = packet_expected(K_OPEN, 0.1, SPLIT)
assert max(p_none, p_thin, p_uneven) < 1e-4
# Tolerance covers the finite grid spacing of the packet calculation.
assert abs(p_par - x_par) < 0.015 and abs(p_open - x_open) < 0.015
assert p_par > 0.1 and p_open > 0.1

# Lattice scattering against the closed forms, both directions of incidence.
MAJ, MINO = (0.2, 0.0, 1.0), (0.2, SPLIT, 1.0)
for d in (0.1, 0.5, 1.0):
    ref = transmission(K_OPEN, d, E_MAJ, E_MIN)
    there = scatter(K_OPEN, [MAJ, barrier(d), MINO])[1]
    back = scatter(K_OPEN, [MINO, barrier(d), MAJ])[1]
    assert abs(there / ref - 1) < 0.01 and abs(back / ref - 1) < 0.01
    wave = scatter(K_BAR, [MAJ, barrier(d), MINO])[2]
    first = int(round(0.2 / 0.005)) + int(round(d / 0.005))
    face = abs(1.5 * wave[first] - 0.5 * wave[first + 1])**2
    assert abs(face / collector_density(K_BAR, d) - 1) < 0.01

# Transmission closes as the square root of the distance to the cutoff.
near = [scatter(K_MIN - e, [MAJ, barrier(0.1), MINO])[1] for e in (4e-4, 1e-4)]
assert abs(near[0] / near[1] - 2) < 0.04

# A finite minority layer backed by open states leaks as exp(-2 q L).
leak = [scatter(K_BAR, [MAJ, barrier(0.1), (L, SPLIT, 1.0), MAJ])[1]
        for L in (1.0, 1.5)]
rate = np.log(leak[0] / leak[1]) / 0.5
assert abs(rate / (2 * Q) - 1) < 0.005

# Two-spin matching: flux balance, parallel limit, and absorption.
flux, refl = spin_junction(K_BAR, 0.3, tilt=0.7)
assert flux > 1e-4 and abs(flux + refl - 1) < 1e-10
par_lat = scatter(K_BAR, [MAJ, barrier(0.3), MAJ])[1]
assert abs(spin_junction(K_BAR, 0.3, tilt=np.pi)[0] / par_lat - 1) < 0.01
GAMMA = 0.1
lossy = (0.2, SPLIT - 0.5j * GAMMA, 1.0)
absorbed = 1 - scatter(K_BAR, [MAJ, barrier(0.1), lossy])[0]
assert abs(spin_junction(K_BAR, 0.1, gamma=GAMMA)[0] / absorbed - 1) < 0.02

# Explicit sums over plane waves in a periodic square.
side = 150.0
grid = 2 * np.pi / side * np.arange(-270, 271)
kk = np.hypot(*np.meshgrid(grid, grid))
barred = 1 - E_MIN / E_MAJ
counted = 1 - np.sum(kk < K_MIN) / np.sum(kk < K_MAJ)
assert abs(counted - barred) < 0.005
total = np.sum(transmission(kk[kk < K_MIN], 0.25, E_MAJ, E_MIN)) / side**2
smooth = areal(lambda k: transmission(k, 0.25, E_MAJ, E_MIN), 0, K_MIN)
assert abs(total / smooth - 1) < 0.01


def conductances(d, phi=PHI):
    """Parallel, antiparallel, and barred share of parallel majority current."""
    up = areal(lambda k: transmission(k, d, E_MAJ, E_MAJ, phi), 0, K_MAJ)
    ring = areal(lambda k: transmission(k, d, E_MAJ, E_MAJ, phi), K_MIN, K_MAJ)
    down = areal(lambda k: transmission(k, d, E_MIN, E_MIN, phi), 0, K_MIN)
    anti = 2 * areal(lambda k: transmission(k, d, E_MAJ, E_MIN, phi), 0, K_MIN)
    return up + down, anti, ring / up


def resistance_area(g):
    return 1 / (g * 1e6 * sc.e**2 / sc.h)


table = {d: conductances(d) for d in (0.0, 0.25, 0.5, 1.0)}
shares = [table[d][2] for d in table]
assert all(a > b for a, b in zip(shares, shares[1:]))
g_p, g_ap, _ = table[D]
one_spin = g_ap / 2

# Neglected effects, for the 1 nm example. The leaks count current in the barred
# channels only; the change in the open-channel current can be much larger.
BIAS, TEMP, TILT, FREE, DIFFUSE = 0.1, 300.0, 10.0, 2.0, 0.05
k_bias = np.sqrt((E_MIN + BIAS) / C)
kt = sc.k * TEMP / sc.e
k_temp = np.sqrt((E_MIN + kt) / C)


def hot(k):
    return transmission(k, D, E_MAJ, E_MIN + BIAS, PHI - BIAS / 2)


new_share = areal(hot, K_MIN, k_bias) / (
    areal(hot, 0, K_MIN) + areal(hot, K_MIN, k_bias))
leak_life = areal(each(lambda k: spin_junction(k, D, gamma=GAMMA)[0]),
                  K_MIN, K_MAJ, 100) / one_spin
leak_tilt = areal(each(lambda k: spin_junction(k, D, tilt=np.radians(TILT))[0]),
                  K_MIN, K_MAJ, 100) / one_spin
stack = [MAJ, barrier(D), (FREE, SPLIT, 1.0), MAJ]
leak_free = areal(each(lambda k: scatter(k, stack, h=0.01)[1]),
                  K_MIN, K_MAJ, 100) / one_spin
low_barrier = conductances(D, PHI - 0.5)

print(f"Majority Fermi energy: {E_MAJ:.1f} eV")
print(f"Minority Fermi energy: {E_MIN:.1f} eV")
print(f"Exchange splitting: {SPLIT:.1f} eV")
print(f"Barrier height: {PHI:.1f} eV; mass ratio: {MB:.1f}")
print(f"Example barrier thickness: {D:.1f} nm")
print(f"hbar^2/(2m): {C:.5f} eV nm^2")
print(f"Majority Fermi wavevector: {K_MAJ:.3f} nm^-1")
print(f"Minority Fermi wavevector (cutoff): {K_MIN:.3f} nm^-1")
print(f"Barred fraction of majority channels: {barred:.4f}")
print(f"Same, counted plane waves: {counted:.4f}")
print(f"Sample barred kpar: {K_BAR:.1f} nm^-1")
print(f"Its in-plane energy: {C * K_BAR**2:.3f} eV")
print(f"Its incident normal k1: {np.sqrt(K_MAJ**2 - K_BAR**2):.3f} nm^-1")
print(f"Its normal energy, emitter: {E_MAJ - C * K_BAR**2:.3f} eV")
print(f"Its normal energy, collector: {E_MIN - C * K_BAR**2:.3f} eV")
print(f"Collector decay constant q: {Q:.3f} nm^-1")
print(f"Density decay length 1/(2q): {1 / (2 * Q):.4f} nm")
for d in (0.0, 0.1, 1.0):
    print(f"Collector face density, d={d:.1f} nm: "
          f"{collector_density(K_BAR, d):.3e} (incident = 1)")
print(f"Packet passed, barred, no barrier: {p_none:.1e}")
print(f"Packet passed, barred, 0.1 nm: {p_thin:.1e}")
print(f"Packet passed, barred, uneven 0.1 nm: {p_uneven:.1e}")
print(f"Packet passed, same kpar, parallel: {p_par:.3f}")
print(f"  closed form: {x_par:.3f}")
print(f"Packet passed, open kpar={K_OPEN:.0f} nm^-1, AP: {p_open:.3f}")
print(f"  closed form: {x_open:.3f}")
print(f"Finite-layer leakage rate: {rate:.3f} nm^-1; 2q: {2 * Q:.3f} nm^-1")
for d, (gp, ga, share) in table.items():
    print(f"d={d:.2f} nm: barred share of P majority current "
          f"{100 * share:.2f} %, TMR {100 * (gp / ga - 1):.1f} %")
print(f"RA parallel, 1 nm: {resistance_area(g_p):.1f} ohm um^2")
print(f"RA antiparallel, 1 nm: {resistance_area(g_ap):.1f} ohm um^2")
print("Neglected effects (barred-channel leaks / one-spin AP current, 1 nm):")
print(f"Cutoff at {BIAS:.1f} V bias: {k_bias:.3f} nm^-1")
print(f"Bias-opened share of transmission at emitter E_F: {100 * new_share:.2f} %")
print(f"Thermal energy at {TEMP:.0f} K: {kt:.4f} eV")
print(f"Cutoff for electron kT above Fermi level: {k_temp:.3f} nm^-1")
print(f"Leak, collector width {GAMMA:.1f} eV: {100 * leak_life:.3f} %")
print(f"Lifetime for that width: {sc.hbar / (GAMMA * sc.e) * 1e15:.2f} fs")
print(f"Leak, {TILT:.0f} deg from antiparallel: {100 * leak_tilt:.4f} %")
print(f"Leak, {FREE:.0f} nm collector with open cap: {100 * leak_free:.3f} %")
print(f"Leak estimate, {100 * DIFFUSE:.0f} % diffuse: "
      f"{100 * DIFFUSE * barred:.1f} %")
print(f"Cutoff if in-plane mass is 1.3 m: {K_MIN * np.sqrt(1.3):.3f} nm^-1")
print(f"RA antiparallel, barrier 0.5 eV lower: "
      f"{resistance_area(low_barrier[1]):.1f} ohm um^2")
print(f"Field at {BIAS:.1f} V: {BIAS / D * 10:.1f} MV/cm "
      f"(rough breakdown {10:.0f} MV/cm)")
print("all good")
```

Printed output:

```
Majority Fermi energy: 4.5 eV
Minority Fermi energy: 0.7 eV
Exchange splitting: 3.8 eV
Barrier height: 2.0 eV; mass ratio: 0.4
Example barrier thickness: 1.0 nm
hbar^2/(2m): 0.03810 eV nm^2
Majority Fermi wavevector: 10.868 nm^-1
Minority Fermi wavevector (cutoff): 4.286 nm^-1
Barred fraction of majority channels: 0.8444
Same, counted plane waves: 0.8444
Sample barred kpar: 6.0 nm^-1
Its in-plane energy: 1.372 eV
Its incident normal k1: 9.062 nm^-1
Its normal energy, emitter: 3.128 eV
Its normal energy, collector: -0.672 eV
Collector decay constant q: 4.198 nm^-1
Density decay length 1/(2q): 0.1191 nm
Collector face density, d=0.0 nm: 3.293e+00 (incident = 1)
Collector face density, d=0.1 nm: 5.250e-01 (incident = 1)
Collector face density, d=1.0 nm: 5.555e-07 (incident = 1)
Packet passed, barred, no barrier: 4.4e-07
Packet passed, barred, 0.1 nm: 3.4e-07
Packet passed, barred, uneven 0.1 nm: 3.4e-07
Packet passed, same kpar, parallel: 0.471
  closed form: 0.470
Packet passed, open kpar=2 nm^-1, AP: 0.552
  closed form: 0.554
Finite-layer leakage rate: 8.397 nm^-1; 2q: 8.397 nm^-1
d=0.00 nm: barred share of P majority current 84.44 %, TMR 473.6 %
d=0.25 nm: barred share of P majority current 39.32 %, TMR 95.3 %
d=0.50 nm: barred share of P majority current 17.65 %, TMR 48.8 %
d=1.00 nm: barred share of P majority current 3.47 %, TMR 23.2 %
RA parallel, 1 nm: 123.0 ohm um^2
RA antiparallel, 1 nm: 151.5 ohm um^2
Neglected effects (barred-channel leaks / one-spin AP current, 1 nm):
Cutoff at 0.1 V bias: 4.582 nm^-1
Bias-opened share of transmission at emitter E_F: 0.32 %
Thermal energy at 300 K: 0.0259 eV
Cutoff for electron kT above Fermi level: 4.365 nm^-1
Leak, collector width 0.1 eV: 0.269 %
Lifetime for that width: 6.58 fs
Leak, 10 deg from antiparallel: 0.0500 %
Leak, 2 nm collector with open cap: 0.003 %
Leak estimate, 5 % diffuse: 4.2 %
Cutoff if in-plane mass is 1.3 m: 4.887 nm^-1
RA antiparallel, barrier 0.5 eV lower: 44.0 ohm um^2
Field at 0.1 V: 1.0 MV/cm (rough breakdown 10 MV/cm)
all good
```
